# Silicon Boride and Enhanced Diffusion after Low-Energy Boron Implantation

**Question.** Interstitials left by a boron implant speed up boron diffusion during annealing. A lower implant energy places them nearer the surface, where they can disappear. Why need this not eliminate the enhancement, and what can a silicon boride phase contribute?

**Answer.**

## The mechanism

Boron in silicon diffuses mainly with the help of silicon self-interstitials. If their concentration $C_I$ exceeds its equilibrium value $C_I^*$, boron diffusion is faster by the factor $S=C_I/C_I^*$, provided that boron–interstitial pairs are in local equilibrium with the interstitials.

An implanted boron atom is an extra atom in the crystal. Suppose that vacancies and interstitials created as pairs have recombined. If the boron atom then occupies a lattice site, one silicon atom must be left over. With this complete recombination, the implant supplies at most about one lasting interstitial per boron atom, even when it created many more pairs.

Reducing the energy at fixed dose brings this supply closer to the surface, but squeezes the boron into a thinner layer. When the concentration becomes high enough, separation into silicon and a boride $\mathrm{SiB}_x$ can lower the free energy. A boride particle growing into the crystal takes up volume previously occupied by silicon. If it needs fewer silicon atoms than it displaces, the remainder is expelled as interstitials.

This reaction must pay for the supersaturation it creates. In a dilute interstitial population, the chemical potential above equilibrium is $k_BT\ln S$. If each boron atom expels $\eta$ interstitials, the free energy released per boron atom must exceed $\eta k_BT\ln S$, plus any strain and interface cost. Atom counting can tell us how many interstitials the reaction may expel; it cannot show that the reaction will occur.

## How many interstitials does the boride expel?

Let one formula unit of $\mathrm{SiB}_x$ have volume $v_f$, and let $\Omega$ be the volume per silicon site. Start with $n_B$ extra boron atoms in a crystal region of volume $V$, which contains $V/\Omega$ silicon atoms. They form $n_B/x$ formula units. A fraction $g$ of the boride volume is accommodated by outward motion of the surface; the rest replaces crystal.

The remaining crystal holds

$$
\frac{1}{\Omega}\left[V-(1-g)\frac{n_B}{x}v_f\right]
$$

silicon atoms, and the boride holds another $n_B/x$. Subtracting both from $V/\Omega$ gives the number left over:

$$
n_I=(1-g)\frac{n_Bv_f}{x\Omega}-\frac{n_B}{x}.
$$

Division by $n_B$ gives the yield per boron atom,

$$
\eta=\frac{1}{x}\left[(1-g)\frac{v_f}{\Omega}-1\right].
$$

For growth entirely into the crystal, $g=0$. The size of $\eta$ follows from the mass densities. With $r=\rho_{\rm Si}/\rho_{\rm boride}$ and atomic masses $M_{\rm Si}$ and $M_B$,

$$
\frac{v_f}{\Omega}
=r\,\frac{M_{\rm Si}+xM_B}{M_{\rm Si}},
\qquad
\eta=r\frac{M_B}{M_{\rm Si}}-\frac{1-r}{x}.
$$

If the densities are equal, $r=1$ and $\eta=M_B/M_{\rm Si}=0.385$, independent of $x$. A rough boride density of $2.4\ \mathrm{g/cm^3}$, slightly above that of silicon, gives 0.364, 0.366 and 0.369 for $x=3$, 4 and 6. For fully inward growth at a given density, the uncertain stoichiometry therefore matters little.

The direction of growth matters much more. Setting $\eta=0$ gives

$$
g_c=1-\frac{\Omega}{v_f}
=1-\frac{0.02002}{0.04935}=0.594
$$

for $\mathrm{SiB_4}$. If more than about 59 percent of its volume is accommodated outward, the reaction absorbs interstitials instead of expelling them. At the same density, this limit is 52 percent for $\mathrm{SiB_3}$ and 69 percent for $\mathrm{SiB_6}$, so the stoichiometry matters more when growth is partly outward.

The initial state matters too. Suppose that the boron already occupies lattice sites and the silicon atoms it displaced have left the crystal. The region then contains only $V/\Omega-n_B$ silicon atoms. For $g=0$, the final crystal and boride together require $V/\Omega-\eta n_B$. The missing number is

$$
\left(\frac V\Omega-\eta n_B\right)
-\left(\frac V\Omega-n_B\right)=(1-\eta)n_B.
$$

Boride formation would then absorb $1-\eta=0.634$ interstitial per boron atom. If only part of the boron is still present as extra atoms, that part must exceed a fraction $1-\eta$, here 63 percent, for the reaction to inject interstitials.

The same count in reverse shows what happens when the boride later dissolves and its boron enters lattice sites: it releases $1-\eta$ interstitials per boron atom. Formation followed by dissolution gives $\eta+(1-\eta)=1$. The boride thus redistributes the implant's supply in time; it does not add to the original allowance of one per boron atom.

## How much diffusion do they cause?

Let $x$ now denote depth below the surface. Release $N$ interstitials per unit area at depth $z$, at any rate $R(t)$ with $\int R\,dt=N$. Their excess $c=C_I-C_I^*$ obeys

$$
\frac{\partial c}{\partial t}
=D_I\frac{\partial^2c}{\partial x^2}+R(t)\delta(x-z),
$$

where $D_I$ is the interstitial diffusivity. This assumes constant temperature, no capture in the bulk, and that interstitials travel only as free interstitials, not inside boron–interstitial pairs. The surface removes interstitials with transfer velocity $k_s$, so

$$
D_I\left.\frac{\partial c}{\partial x}\right|_{0}=k_sc(0),
\qquad \ell=\frac{D_I}{k_s}.
$$

The sink length $\ell$ vanishes for a perfect surface sink.

Define $U(x)=\int_0^\infty D_Ic\,dt$. The excess is zero before release and again after all interstitials have left, so integrating the diffusion equation over time gives

$$
-U''(x)=N\delta(x-z),\qquad U'(0)=\frac{U(0)}{\ell}.
$$

All interstitials eventually leave through the surface, and none is lost at depth. Hence $U'=0$ below the source. Crossing the source changes the slope by $-N$, so $U'=N$ above it. The surface condition gives $U(0)=N\ell$, and integration from the surface yields

$$
U(x)=N[\min(x,z)+\ell].
$$

Below the source, the exposure is $N(z+\ell)$. An interstitial released deeper, or one that often returns from a poor sink, spends longer in the crystal.

Consider a thin, lightly doped boron marker below the source. Its concentration $B$ obeys $\partial_tB=D_B^*\partial_x^2(SB)$, where $D_B^*$ is the equilibrium intrinsic diffusivity. When $S$ is uniform across the marker, multiplying by $(x-\bar x)^2$ and integrating twice by parts gives $d\sigma_m^2/dt=2D_B^*S$ for its variance $\sigma_m^2$. Over an anneal of duration $t$ that is long enough for release and removal,

$$
\Delta\sigma_m^2
=2D_B^*\int_0^t\left(1+\frac{c}{C_I^*}\right)dt'
=2D_B^*\left[t+\frac{N(z+\ell)}{D_IC_I^*}\right].
$$

The mean enhancement is therefore

$$
\bar S=1+\frac{N(z+\ell)}{D_IC_I^*t}.
$$

For a source spread over depth, $z$ is its mean depth because the exposure is linear in $z$. Lowering the energy reduces $z$, but does not by itself reduce $\ell$. Within this model the enhancement disappears as $z\to0$ if $\ell=0$; transport by pairs, discussed in the comparison with a real implant, can keep it above one even then. With a finite $\ell$, a surface source still contributes $N\ell$.

## When does the boride enter?

Approximate the implant by a Gaussian of dose $Q$, mean range $R_p$ and standard deviation $\sigma$. Its peak is

$$
C_p=\frac{Q}{\sqrt{2\pi}\,\sigma}.
$$

Let boride form above a concentration $C_{\rm th}$, and assume that it takes just the boron in excess of this threshold. The profile crosses $C_{\rm th}$ at distances $\pm a$ from its peak, where $C_pe^{-a^2/(2\sigma^2)}=C_{\rm th}$. Thus

$$
a=\sigma\sqrt{2\ln(C_p/C_{\rm th})},
$$

and the boron dose in boride is

$$
\begin{aligned}
Q_b&=\int_{-a}^{a}
\left(C_pe^{-u^2/(2\sigma^2)}-C_{\rm th}\right)du\\
&=Q\,\operatorname{erf}\!\left(\frac{a}{\sqrt2\,\sigma}\right)-2aC_{\rm th}.
\end{aligned}
$$

For $C_p\le C_{\rm th}$, $Q_b=0$. If the remaining boron enters lattice sites, the supply before any boride dissolves is

$$
N=(Q-Q_b)+\eta Q_b.
$$

## A numerical case

Take $Q=10^{15}\ \mathrm{cm^{-2}}$ and a 10 s anneal at 1323 K, about 1050 °C. The implant has $R_p=4$ nm per keV and $\sigma=R_p/2$, rough values for this energy range; a broader profile at the same dose would put less boron into boride. The assumed threshold is $10^{21}\ \mathrm{cm^{-3}}$, or 2 percent of the silicon site density. This is a generous allowance for boron on lattice sites: with a threshold of $2\times10^{20}\ \mathrm{cm^{-3}}$, closer to a typical active concentration, the model would form boride at all four energies below, and $\bar S$ at 0.5 keV would be 3.5 instead of 4.7. Take $\mathrm{SiB_4}$ with $g=0$, and hold $\ell=10$ nm fixed at every energy. Typical transport parameters give $D_IC_I^*=2.07\times10^7\ \mathrm{cm^{-1}s^{-1}}$.

At 0.5 keV, $R_p=2$ nm and the peak reaches 8 percent of the site density. The threshold formula gives $Q_b=5.71\times10^{14}\ \mathrm{cm^{-2}}$. Hence

$$
\begin{aligned}
N&=(10.00-5.71)\times10^{14}
+0.366(5.71\times10^{14})\\
&=6.38\times10^{14}\ \mathrm{cm^{-2}}.
\end{aligned}
$$

Since $R_p+\ell=12\ \mathrm{nm}=1.2\times10^{-6}$ cm,

$$
\bar S=1+\frac{(6.38\times10^{14})(1.2\times10^{-6})}
{(2.07\times10^7)(10)}\simeq4.7.
$$

The boride's own supply is $\eta Q_b=2.09\times10^{14}\ \mathrm{cm^{-2}}$. If every other implantation interstitial were removed, it would still give $\bar S=2.2$.

| Energy (keV) | $R_p+\ell$ (nm) | $\bar S$, with boride | $\bar S$, boride supply alone | $\bar S$, all boron on sites |
|---:|---:|---:|---:|---:|
| 5 | 30 | 15.5 | 1.0 | 15.5 |
| 2 | 18 | 9.7 | 1.0 | 9.7 |
| 1 | 14 | 6.5 | 1.7 | 7.8 |
| 0.5 | 12 | 4.7 | 2.2 | 6.8 |

From 5 to 0.5 keV the range falls tenfold, but $R_p+\ell$ falls only from 30 to 12 nm. This keeps the enhancement from disappearing, even without boride, but it rests on the assumed $\ell$. At 0.5 keV with all boron on sites, $\bar S$ is 6.8, 2.4 and 2.0 for $\ell=10$, 1 and 0 nm; with boride it is 4.7, 1.9 and 1.6. For the assumed threshold, boride starts to form close to 2 keV. Its contribution is larger at 0.5 keV than at 1 keV because more of the profile lies above the threshold.

The last column shows what the boride does not do. At the same $\ell$, its formation lowers the immediate enhancement from 6.8 to 4.7, because it holds back 0.634 interstitial per boron atom. If it dissolves during the same anneal and its boron enters sites, the total returns to 6.8. A residual enhancement is therefore not, by itself, evidence of a boride.

To follow the spreading directly, the coupled interstitial and marker equations were solved numerically for a marker at 150 nm with an initial standard deviation of 10 nm. The release decayed exponentially with a time constant of 2 s. The added root-mean-square spread was 21.6 nm for the 0.5 keV supply $N$ with boride and 14.9 nm for the boride supply alone, compared with 10.0 nm at equilibrium. The formula gives the same picture: $10.0\sqrt{4.7}\simeq21.7$ nm and $10.0\sqrt{2.2}\simeq14.8$ nm.

## The limits of low energy and a good sink

Let the energy tend to zero at fixed $Q$, $C_{\rm th}$ and $\ell$. Then $\sigma\to0$, $a/\sigma\to\infty$ and $aC_{\rm th}\to0$, so $Q_b\to Q$. The supply tends to $\eta Q$ and its depth to zero:

$$
\bar S\to1+\frac{\eta Q\ell}{D_IC_I^*t}
=1+\frac{(3.66\times10^{14})(10^{-6})}{2.07\times10^8}
\simeq2.8.
$$

This is the formal floor of the model. A real layer would cease to be silicon with a modest boron content before reaching it, and the site count would need to be redone.

A better sink weakens the effect. At 0.5 keV the boride supply alone gives $\bar S=2.2$, 1.3 and 1.2 for $\ell=10$, 1 and 0 nm. The last value exceeds one because the source is still 2 nm deep. Outward growth also weakens it: with $\ell=10$ nm and $g=0.3$, the boride-only value is 1.6.

## How this compares with a real implant

Sub-keV boron at about $10^{15}\ \mathrm{cm^{-2}}$ belongs to the regime of shallow transistor junctions. The 10 s anneal is long compared with modern spike anneals, and the sink length is an assumption, not a measured property of a particular surface. Here the boride would have an equivalent compact thickness of 0.07 nm, less than an atomic layer, and would fill about 2 percent of the depth between 0.3 and 3.7 nm. The example therefore describes dispersed particles. A continuous layer 1 nm thick would require about $8\times10^{15}$ boron atoms per $\mathrm{cm^2}$ in the boride.

Heavy doping is an important omission, both for the junction profile and for the marker. At a rough active concentration of $2\times10^{20}\ \mathrm{cm^{-3}}$, the hole density is about 22 times the intrinsic carrier density. If boron diffusion scales with that ratio, its local diffusivity rises by the same factor, in addition to $S$. The calculated marker spread is therefore not a junction-depth prediction. Heavy doping can also raise the equilibrium concentration of positively charged interstitials in the implanted layer and ease their escape. The model omits this, and on this count it overestimates the marker's enhancement. The size of the error depends on the surface. If $C_I^*$ rose fivefold in the top 4 nm, $\bar S$ at 0.5 keV would fall from 4.7 to about 1.7 with $k_s$ unchanged, but only to about 4.2 with the product $k_sC_I^*$ unchanged.

A second omission acts in the opposite direction. The implanted boron itself moves as boron–interstitial pairs, so boron diffusing inward carries interstitials inward. This matters when $D_B^*B$ is comparable to $D_IC_I^*$; the ratio is 0.5 at $2\times10^{20}$ and 2.4 at $10^{21}\ \mathrm{cm^{-3}}$. Adding the pair flux to the time-integrated balance increases $U'(x)$ by the boron dose that crosses $x$, so the exposure at depth gains the increase of $\int xB\,dx$. Take the intrinsic $D_B^*$, a uniform $C_I^*$, an inert boride and only the boron below the threshold as mobile. Then $\bar S$ at 0.5 keV rises from 4.7 to about 7.8, or from 3.5 to about 4.1 for the lower threshold. With the $10^{21}\ \mathrm{cm^{-3}}$ threshold and no interstitial supply at all, it is still about 2.3. This is a further cause of residual enhancement that needs neither a poor sink nor injection by a boride, and the net error of the tabulated values can have either sign.

Other uncertainties affect the marker. Halving or doubling $D_IC_I^*$ changes the 0.5 keV result from 4.7 to 8.4 or 2.8. Irreversible capture by $10^{16}\ \mathrm{cm^{-3}}$ of carbon, with a capture radius of 0.3 nm, would leave 38 percent of the excess exposure at 150 nm, reducing $\bar S$ to about 2.4, if the carbon never filled up. That would require capturing about 7 percent of $N$, or $4\times10^{13}\ \mathrm{cm^{-2}}$, whereas the carbon within one capture length, 163 nm, amounts to only $1.6\times10^{11}\ \mathrm{cm^{-2}}$. If each carbon atom holds one interstitial, the traps fill early and the actual reduction is much smaller. The exposure still missing after 10 s is 0.09 percent for immediate release and about 0.8 percent for release with a 2 s time constant. Of the Gaussian dose, 2.3 percent lies outside the surface; leaving it out lowers the 0.5 keV result only from 4.7 to 4.6. Boron–interstitial clusters, which can also store interstitials, are omitted.

Temperature changes the effect of each released interstitial. The excess variance is proportional to $D_B^*/(D_IC_I^*)$. The activation energies used are 3.46 eV for $D_B^*$ and 4.95 eV for $D_IC_I^*$, so this ratio increases on cooling. If the same supply were fully released and removed at 1173 K, with $\ell$ unchanged, its excess contribution to the marker spread would be 44 nm, compared with 19 nm at 1323 K. When the boride forms and dissolves during a temperature ramp can therefore matter as much as how many interstitials it releases.

The numerical output below gives the remaining intermediate values.

## Numbers as computed

```
Anneal: 1323 K, 10 s; dose 1.00e+15 cm^-2
Assumed sink length: 10.0 nm
Boride threshold: 1.00e+21 cm^-3
Threshold / Si site density: 2.00 percent
D_B*: 5.017e-14 cm2/s
D_I: 9.226e-06 cm2/s
D_I C_I*: 2.072e+07 cm^-1 s^-1
Si site volume: 0.02002 nm3
Assumed boride density: 2.40 g/cm3
SiB4 formula volume: 0.04935 nm3
Yield for SiB3, inward growth: 0.364 I per B
Yield for SiB4, inward growth: 0.366 I per B
Yield for SiB6, inward growth: 0.369 I per B
Equal-density yield M_B/M_Si: 0.385 I per B
Later dissolution of SiB4: 0.634 I per B
Outward fraction that stops injection: 0.594
Columns: keV; Rp nm; sigma nm; peak cm^-3; boride dose cm^-2;
 supply cm^-2; mean S; boride-only S; all-on-sites S
5.0; 20.0; 10.0; 3.99e+20; 0.00e+00; 1.00e+15; 15.48; 1.00; 15.48
2.0; 8.0; 4.0; 9.97e+20; 0.00e+00; 1.00e+15; 9.69; 1.00; 9.69
1.0; 4.0; 2.0; 1.99e+21; 2.90e+14; 8.16e+14; 6.52; 1.72; 7.76
0.5; 2.0; 1.0; 3.99e+21; 5.71e+14; 6.38e+14; 4.70; 2.21; 6.79
The following lines refer to 0.5 keV:
Peak / Si site density: 8.0 percent
Above-threshold depth: 0.34 to 3.66 nm
Equivalent compact boride thickness: 0.070 nm
Boride volume fraction in that depth: 2.1 percent
Boride-only mean S, sink 0 nm: 1.20
Boride-only mean S, sink 1 nm: 1.30
Boride-only mean S, sink 10 nm: 2.21
Boride-only S, 30 percent outward: 1.60
Marker rms added, equilibrium only: 10.0 nm
Marker rms added, simulated total: 21.6 nm
Marker rms added, simulated boride only: 14.9 nm
Mean S if D_I C_I* is halved: 8.39
Mean S if D_I C_I* is doubled: 2.85
Excess-only marker rms, release at 1173 K: 44.4 nm
Excess-only marker rms, release at 1323 K: 19.3 nm
Neglected p/n_i at active B 2.0e+20 cm^-3: 21.7
Exposure missing after 10 s: 0.09 percent
Carbon estimate: 1.0e+16 cm^-3, radius 0.3 nm
Carbon capture length: 163 nm
Exposure left at 150 nm with carbon: 38 percent
Gaussian dose outside surface: 2.3 percent
```
